**Lindhard and Thomas-Fermi screening in degenerate ionized-impurity scattering**

In the Born approximation at zero temperature, the mobility is μ = (3π/4)(e a²/ħ)(n/N_I)/J, with J = ∫₀¹ x³ dx/[x² + βF(x)]². Here n and N_I are the electron and donor densities, a is the effective Bohr radius, k_F the Fermi wave number, x = q/(2k_F) and β = 1/(π k_F a); F = 1 is Thomas-Fermi screening, and the Lindhard function is static RPA screening. The program asserts that the closed Lindhard function agrees with a principal-value integral over the Fermi sphere, and that the mobility agrees with an angular golden-rule integral in SI units. It also asserts the closed Thomas-Fermi integral, the bounds on J, the high-density law and the steady shrinking of the reduction with density. At weak coupling, the Born transport cross section is asserted to agree with one computed from phase shifts. For n-GaAs parameters the output shows a mobility reduction of about 10 % at 10¹⁷ cm⁻³, 5.5 % at 10¹⁸ cm⁻³ and 2.7 % at 10¹⁹ cm⁻³. At the actual coupling, the phase-shift cross section for the Thomas-Fermi potential exceeds the Born value by about 49 %, 20 % and 8 % at these densities, so for this potential, held fixed at its linear-response form, the Born error is larger than the screening change.

## Numerical verification

```python
"""Degenerate ionized-impurity mobility: Lindhard versus Thomas-Fermi screening.

Result under test (T = 0, parabolic band, Born approximation, charge +e donors):
  mu = (3 pi/4) (e a^2/hbar) (n/N_I) / J
  J  = integral_0^1 x^3 / (x^2 + beta F(x))^2 dx
n: electron density, N_I: donor density, kF: Fermi wave number,
a: effective Bohr radius, beta = 1/(pi kF a), x = q/(2 kF).
F = 1 is Thomas-Fermi; F = Lindhard function is static RPA screening.
The mobility ratio Lindhard/Thomas-Fermi is J_TF/J_L.
"""
import math
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.special import spherical_jn, spherical_yn

MASS_RATIO = 0.067
EPS_R = 12.9
mass = MASS_RATIO * sc.m_e
eps = EPS_R * sc.epsilon_0
bohr = 4 * math.pi * eps * sc.hbar**2 / (mass * sc.e**2)


def lindhard(x):
    if x == 0.0:
        return 1.0
    if x == 1.0:
        return 0.5
    log_half = math.atanh(x) if x < 1 else math.atanh(1 / x)
    return 0.5 + (1 - x * x) / (2 * x) * log_half


def lindhard_from_definition(x):
    """Principal-value sum over the occupied Fermi sphere, sliced along q."""
    value = quad(lambda z: 1 - z * z, -1, 1, weight="cauchy", wvar=-x)[0]
    return value / (4 * x)


def j_thomas_fermi(beta):
    return 0.5 * (math.log(1 + 1 / beta) - 1 / (1 + beta))


def j_integral(beta, screening):
    return quad(lambda x: x**3 / (x * x + beta * screening(x))**2, 0, 1,
                points=[min(0.5, math.sqrt(beta))], epsabs=1e-12,
                epsrel=1e-10, limit=200)[0]


def j_difference(beta, lower=0.0):
    """Lindhard minus Thomas-Fermi integral, from x = lower to 1."""
    def integrand(x):
        return x**3 * (1 / (x * x + beta * lindhard(x))**2
                       - 1 / (x * x + beta)**2)
    middle = max(lower, min(0.5, math.sqrt(beta)))
    total = 0.0
    for left, right in ((lower, middle), (middle, 1.0)):
        if right > left:
            total += quad(integrand, left, right, epsabs=1e-13,
                          epsrel=1e-8, limit=200)[0]
    return total


def fermi_wave_number(density):
    return (3 * math.pi**2 * density)**(1 / 3)


def mobility(j_value):
    """Uncompensated mobility in m^2/(V s)."""
    return 0.75 * math.pi * sc.e * bohr**2 / (sc.hbar * j_value)


def mobility_golden_rule(density):
    """Angular golden-rule integral in SI units with the numerical response."""
    kf = fermi_wave_number(density)
    dos = mass * kf / (math.pi**2 * sc.hbar**2)
    cosines, weights = np.polynomial.legendre.leggauss(40)
    total = 0.0
    for c, w in zip(cosines, weights):
        q = kf * math.sqrt(2 * (1 - c))
        response = dos * lindhard_from_definition(q / (2 * kf))
        potential = sc.e**2 / (eps * q * q + sc.e**2 * response)
        total += w * (1 - c) * potential**2
    rate = density * mass * kf / (2 * math.pi * sc.hbar**3) * total
    return sc.e / (mass * rate)


def phase_shift_sum(coupling, decay, l_max=18):
    """Sum (l+1) sin^2(delta_l - delta_{l+1}) for the radial equation
    u'' = [l(l+1)/z^2 - 2 coupling exp(-decay z)/z - 1] u, with z = kF r."""
    end = 25 / decay
    deltas = []
    for l in range(l_max + 1):
        start = 1e-3 + 0.01 * l

        def radial(z, y, l=l):
            factor = (l * (l + 1) / z**2
                      - 2 * coupling * math.exp(-decay * z) / z - 1)
            return [y[1], factor * y[0]]

        slope = (l + 1) / start - coupling / (l + 1)
        sol = solve_ivp(radial, (start, end), [1.0, slope], method="DOP853",
                        rtol=1e-9, atol=1e-10)
        assert sol.success
        u, du = sol.y[:, -1]
        j, y = spherical_jn(l, end), spherical_yn(l, end)
        dj = j + end * spherical_jn(l, end, derivative=True)
        dy = y + end * spherical_yn(l, end, derivative=True)
        deltas.append(math.atan((du * end * j - u * dj)
                                / (du * end * y - u * dy)))
    return sum((l + 1) * math.sin(deltas[l] - deltas[l + 1])**2
               for l in range(l_max))


# Lindhard function against the sum over occupied states
for x in (0.1, 0.4, 0.8, 0.97, 1.5):
    assert abs(lindhard(x) - lindhard_from_definition(x)) < 1e-8
# its power series, summed explicitly
series = 1 - sum(0.6**(2 * j) / (4 * j * j - 1) for j in range(1, 60))
assert abs(series - lindhard(0.6)) < 1e-12

# closed Thomas-Fermi integral against quadrature
for beta in (0.02, 0.1, 0.3):
    assert abs(j_integral(beta, lambda x: 1.0) - j_thomas_fermi(beta)) < 1e-9


def high_density_difference(beta):
    return beta / 3 * (math.log(1 / (4 * beta)) + 1 / 6)


# high-density law: small error that falls more than fivefold for a tenfold
# smaller beta
law_errors = []
for beta in (1e-4, 1e-5):
    full = j_difference(beta)
    law_errors.append(abs(high_density_difference(beta) / full - 1))
assert law_errors[0] < 0.01 and law_errors[1] < law_errors[0] / 5

# Born cross section against phase shifts; the average over both signs of the
# potential removes the leading correction, the rest is of second order
test_beta = 1 / (math.pi * fermi_wave_number(1e24) * bohr)
weak, test_decay = 0.005, 2 * math.sqrt(test_beta)
average = 0.5 * (phase_shift_sum(weak, test_decay)
                 + phase_shift_sum(-weak, test_decay))
weak_ratio = average / (weak**2 * j_thomas_fermi(test_beta))
assert abs(weak_ratio - 1) < 2e-3

print(f"mass {MASS_RATIO} m_e, eps_r {EPS_R}")
print(f"effective Bohr radius {bohr * 1e9:.3f} nm")
print(f"Lindhard F at x=0.5: {lindhard(0.5):.4f}, at x=1: {lindhard(1.0):.4f}")
print(f"weak-coupling phase-shift/Born ratio {weak_ratio:.5f}")
for beta, err in zip((1e-4, 1e-5), law_errors):
    print(f"high-density law, beta {beta:.0e}: relative error {err:.1e}")

densities_cm3 = (1e17, 3e17, 1e18, 3e18, 1e19)
for n_cm3 in densities_cm3:
    n = n_cm3 * 1e6
    kf = fermi_wave_number(n)
    energy = sc.hbar**2 * kf**2 / (2 * mass)
    beta = 1 / (math.pi * kf * bohr)
    j_tf, j_l = j_thomas_fermi(beta), j_integral(beta, lindhard)
    assert j_tf < j_l < j_thomas_fermi(beta / 2)
    mu_tf, mu_l = mobility(j_tf), mobility(j_l)
    assert abs(mobility_golden_rule(n) / mu_l - 1) < 1e-4
    difference = j_difference(beta)
    assert abs(difference - (j_l - j_tf)) < 1e-8
    share = j_difference(beta, lower=0.5) / difference
    print(f"n = {n_cm3:.0e} cm^-3: kF {kf * 1e-9:.4f} nm^-1, "
          f"kF*a {kf * bohr:.3f}, beta {beta:.4f}")
    print(f"  E_F {energy / sc.e * 1e3:.1f} meV, T_F {energy / sc.k:.0f} K")
    print(f"  J_TF {j_tf:.4f}, J_L {j_l:.4f}, "
          f"bound J_TF(beta/2) {j_thomas_fermi(beta / 2):.4f}")
    print(f"  mobility TF {mu_tf * 1e4:.0f}, Lindhard {mu_l * 1e4:.0f} "
          f"cm^2/(V s), change {100 * (mu_l / mu_tf - 1):.2f} %")
    print(f"  share of J change from angles above 60 deg {100 * share:.1f} %")

# the reduction shrinks steadily with density over the whole range
scan = []
for n in np.logspace(23, 25, 41):
    beta = 1 / (math.pi * fermi_wave_number(n) * bohr)
    scan.append(j_thomas_fermi(beta) / j_integral(beta, lindhard))
assert np.all(np.diff(scan) > 0) and scan[-1] < 1

for n_cm3 in (1e17, 1e18, 1e19):
    beta = 1 / (math.pi * fermi_wave_number(n_cm3 * 1e6) * bohr)
    coupling = math.pi * beta
    ratio = (phase_shift_sum(coupling, 2 * math.sqrt(beta))
             / (coupling**2 * j_thomas_fermi(beta)))
    print(f"TF potential, n {n_cm3:.0e} cm^-3: "
          f"sigma_tr phase-shift/Born {ratio:.3f}")

beta_top = 1 / (math.pi * fermi_wave_number(1e25) * bohr)
print(f"n 1e19 cm^-3: J_L-J_TF {j_difference(beta_top):.4f}, "
      f"high-density law {high_density_difference(beta_top):.4f}")
heavy = 1.3 * beta_top
heavy_change = j_thomas_fermi(heavy) / j_integral(heavy, lindhard) - 1
print(f"n 1e19 cm^-3, mass up 30 %: change {100 * heavy_change:.2f} %")
print("success")
```

Output:

```
mass 0.067 m_e, eps_r 12.9
effective Bohr radius 10.189 nm
Lindhard F at x=0.5: 0.9120, at x=1: 0.5000
weak-coupling phase-shift/Born ratio 1.00000
high-density law, beta 1e-04: relative error 2.0e-05
high-density law, beta 1e-05: relative error 1.3e-06
n = 1e+17 cm^-3: kF 0.1436 nm^-1, kF*a 1.463, beta 0.2176
  E_F 11.7 meV, T_F 136 K
  J_TF 0.4504, J_L 0.5030, bound J_TF(beta/2) 0.7099
  mobility TF 8251, Lindhard 7388 cm^2/(V s), change -10.45 %
  share of J change from angles above 60 deg 86.9 %
n = 3e+17 cm^-3: kF 0.2071 nm^-1, kF*a 2.110, beta 0.1509
  E_F 24.4 meV, T_F 283 K
  J_TF 0.5815, J_L 0.6304, bound J_TF(beta/2) 0.8637
  mobility TF 6390, Lindhard 5894 cm^2/(V s), change -7.76 %
  share of J change from angles above 60 deg 82.4 %
n = 1e+18 cm^-3: kF 0.3094 nm^-1, kF*a 3.152, beta 0.1010
  E_F 54.4 meV, T_F 632 K
  J_TF 0.7404, J_L 0.7834, bound J_TF(beta/2) 1.0416
  mobility TF 5019, Lindhard 4743 cm^2/(V s), change -5.50 %
  share of J change from angles above 60 deg 76.7 %
n = 3e+18 cm^-3: kF 0.4462 nm^-1, kF*a 4.546, beta 0.0700
  E_F 113.2 meV, T_F 1314 K
  J_TF 0.8960, J_L 0.9330, bound J_TF(beta/2) 1.2102
  mobility TF 4147, Lindhard 3983 cm^2/(V s), change -3.96 %
  share of J change from angles above 60 deg 71.1 %
n = 1e+19 cm^-3: kF 0.6665 nm^-1, kF*a 6.791, beta 0.0469
  E_F 252.6 meV, T_F 2931 K
  J_TF 1.0754, J_L 1.1057, bound J_TF(beta/2) 1.3998
  mobility TF 3455, Lindhard 3361 cm^2/(V s), change -2.74 %
  share of J change from angles above 60 deg 65.0 %
TF potential, n 1e+17 cm^-3: sigma_tr phase-shift/Born 1.494
TF potential, n 1e+18 cm^-3: sigma_tr phase-shift/Born 1.200
TF potential, n 1e+19 cm^-3: sigma_tr phase-shift/Born 1.075
n 1e19 cm^-3: J_L-J_TF 0.0303, high-density law 0.0288
n 1e19 cm^-3, mass up 30 %: change -3.49 %
success
```
